\section{Response of the flat-band voltage to changes in a charged two-layer gate dielectric}
\label{app:fb}

\subsection{The weighted first moment}

Consider a planar stack in which an ideal metal gate fills $x<0$, a dielectric fills $0<x<d$ and a semiconductor fills $x>d$. All quantities are uniform parallel to the layers. The dielectric is linear and insulating, with a local absolute permittivity $\varepsilon(x)=\kappa(x)\varepsilon_0>0$. It holds a fixed charge density $\rho(x)$, which excludes the polarization charge, does not depend on bias and may contain sheets. There are no interface traps. The semiconductor is in equilibrium, with a surface potential $\psi_s$ measured from its neutral bulk and a charge per unit area $Q_s(\psi_s)$ that vanishes at flat band, $\psi_s=0$.

The gate voltage $V_G$ is measured from the bulk contact, and $q>0$ is the elementary charge. The field $E$ and the displacement $D=\varepsilon E$ are positive when they point from the gate to the semiconductor. Any dipole layer is counted in $\rho$, so the uncharged stack has the flat-band voltage $V_{FB}^{0}=(W_m-W_s)/q$, where $W_m$ and $W_s$ are the work functions of the metal and the semiconductor. These premises set the range of validity of the results below.

The displacement vanishes in the neutral bulk. Integrating Gauss's law, $dD/dx=\rho$, from a point $x$ of the dielectric into the bulk gives
\begin{equation}
D(x)=-Q_s-\int_x^d \rho(x')\,dx' .
\label{eq:fb-D}
\end{equation}
The gate voltage is the sum of $V_{FB}^{0}$, the surface potential and the drop across the dielectric:
\begin{equation}
V_G=V_{FB}^{0}+\psi_s+\int_0^d \frac{D(x)}{\varepsilon(x)}\,dx .
\label{eq:fb-loop}
\end{equation}
Define the weight
\begin{equation}
S(x)=\int_0^x \frac{dx'}{\varepsilon(x')} ,
\label{eq:fb-S}
\end{equation}
the inverse capacitance per unit area of the slab between the gate and the plane $x$. The whole dielectric has the capacitance per unit area $C=1/S(d)$. Inserting Eq.~\eqref{eq:fb-D} into Eq.~\eqref{eq:fb-loop} produces a double integral over the triangle $0<x<x'<d$. Doing the integral over $x$ first turns $1/\varepsilon(x)$ into $S(x')$, so that
\begin{equation}
V_G=V_{FB}^{0}+\psi_s-\frac{Q_s(\psi_s)}{C}-\int_0^d \rho(x)\,S(x)\,dx .
\label{eq:fb-VG}
\end{equation}
At $\psi_s=0$ the fixed charge therefore shifts the flat-band voltage by
\begin{equation}
\Delta V_{FB}=V_{FB}-V_{FB}^{0}=-\int_0^d \rho(x)\,S(x)\,dx .
\label{eq:fb-main}
\end{equation}
The last term of Eq.~\eqref{eq:fb-VG} is independent of $\psi_s$, so the gate voltage needed for any other surface potential moves by the same amount. In one uniform oxide $S(x)=x/\varepsilon_{ox}$, and the shift reduces to the ordinary first moment:
\begin{equation}
\Delta V_{FB}=-\frac{1}{\varepsilon_{ox}}\int_0^d x\,\rho(x)\,dx .
\label{eq:fb-uniform}
\end{equation}

\subsection{The reference stack and the question}

Take an HfO$_2$ layer of thickness $t_H=2$~nm next to the gate and an SiO$_2$ layer of thickness $t_L=0.8$~nm next to the semiconductor. The two names label the layers of a model with the assumed relative permittivities $\kappa_H=20$ and $\kappa_L=4$, and all numbers below belong to this model. A positive sheet charge $Q=qN$, with the assumed density $N=5.0 \times 10^{12}$~cm$^{-2}$, lies at the interface $x=t_H$. With $\varepsilon_H=\kappa_H\varepsilon_0$ and $\varepsilon_L=\kappa_L\varepsilon_0$, the weight is
\begin{equation}
S(x)=
\begin{cases}
x/\varepsilon_H , & 0\le x\le t_H ,\\
t_H/\varepsilon_H+(x-t_H)/\varepsilon_L , & t_H\le x\le d .
\end{cases}
\label{eq:fb-Stwo}
\end{equation}
It is continuous at the interface, so the sheet has a definite weight, and Eq.~\eqref{eq:fb-main} gives the reference shift
\begin{equation}
\Delta V_0=-\frac{Q\,t_H}{\varepsilon_H}=-90.5~\mathrm{mV}.
\label{eq:fb-ref}
\end{equation}

\paragraph{Question.} In which direction, and by how much, does the flat-band voltage move if, one change at a time, (1)~the HfO$_2$ is thickened, (2)~the SiO$_2$ is thickened, (3)~the permittivity of the HfO$_2$ is raised, (4)~the sheet is displaced, (5)~the sheet is spread symmetrically, (6)~the layers are exchanged, or (7)~a compensating sheet is added?

The values of $Q$ and $V_{FB}^{0}$ are held fixed throughout. Each answer is stated as a ratio $r$ and a response $\delta V$,
\begin{equation}
r=\frac{\Delta V_{FB}}{\Delta V_0},\qquad
\delta V=\Delta V_{FB}-\Delta V_0=(r-1)\,\Delta V_0 .
\label{eq:fb-resp}
\end{equation}
Since $\Delta V_0<0$, a ratio above one means that the flat-band voltage falls.

Two consequences of Eq.~\eqref{eq:fb-D} serve for the reasoning. First, at flat band the gate carries the whole countercharge $-Q$ of a single sheet: the displacement is $-Q$ between gate and sheet and zero beyond the sheet. Second, at equal displacement a length $\ell$ of SiO$_2$ carries the same voltage as a length $\lambda\ell$ of HfO$_2$, where $\lambda=\kappa_H/\kappa_L=5$.

\subsection{Changes of the layers}

\paragraph{(1) Thicker HfO$_2$.} Let $t_H$ grow to $t_H'=3$~nm, with the sheet remaining at the interface.

\emph{Reasoning.} The field between gate and sheet is set by $Q$ and $\varepsilon_H$ and keeps its value. It now acts over a path that is longer by one half. The shift should grow in magnitude by one half, and the flat-band voltage should fall.

\emph{Calculation.} The weight of the sheet becomes $t_H'/\varepsilon_H$, so
\begin{equation}
\delta V=-\frac{Q}{\varepsilon_H}\,(t_H'-t_H)=-45.2~\mathrm{mV}.
\label{eq:fb-c1}
\end{equation}
The flat-band voltage is linear in $t_H$. Its slope, $-Q/\varepsilon_H=-45.2$~mV/nm, equals the field in the HfO$_2$ at flat band.

\paragraph{(2) Thicker SiO$_2$.} Let $t_L$ grow to $t_L'=1.2$~nm.

\emph{Reasoning.} The added material lies beyond the sheet, where the field vanishes at flat band. It carries no voltage, so the flat-band voltage should stay where it is, although the capacitance falls.

\emph{Calculation.} The weight $S(t_H)$ does not contain $t_L$, so $\delta V=0$. To see how the capacitance drops out, write the shift as
\begin{equation}
\Delta V_{FB}=-\frac{Q}{C}\,f,\qquad
f=\frac{S(t_H)}{S(d)}=\frac{t_H}{t_H+\lambda t_L}.
\label{eq:fb-c2}
\end{equation}
The change raises $Q/C$ from $271$~mV to $362$~mV and lowers $f$ from $1/3$ to $1/4$, which leaves the product unchanged. A change of $\kappa_L$ likewise gives no response, because $S(t_H)$ does not contain $\kappa_L$.

\paragraph{(3) Higher permittivity.} Let $\kappa_H$ rise to the assumed value $\kappa_H'=25$ at fixed thickness.

\emph{Reasoning.} The displacement between gate and sheet is still $-Q$, but the field that goes with it is inversely proportional to the permittivity. The shift should lose one fifth of its magnitude, and the flat-band voltage should rise.

\emph{Calculation.} The weight becomes $t_H/(\kappa_H'\varepsilon_0)$, so $r=\kappa_H/\kappa_H'$ and
\begin{equation}
\delta V=\frac{Q\,t_H}{\varepsilon_0}\left(\frac{1}{\kappa_H}-\frac{1}{\kappa_H'}\right)=+18.1~\mathrm{mV}.
\label{eq:fb-c3}
\end{equation}
Thickness and permittivity enter through the ratio $t_H/\kappa_H$. If both are multiplied by one factor, the effects of changes (1) and (3) cancel, and the shift and the capacitance both keep their values.

\subsection{Changes of the arrangement}

\paragraph{(4) Displaced sheet.} Move the sheet by $a=0.3$~nm, either toward the gate or toward the semiconductor, within the reference dielectric.

\emph{Reasoning.} A move toward the gate shortens the region that carries the field, so the flat-band voltage should rise by the fraction $a/t_H$ of $|\Delta V_0|$. A move toward the semiconductor extends the field into a length $a$ of SiO$_2$. This counts as $\lambda a=1.5$~nm of HfO$_2$, or three quarters of $t_H$, so the flat-band voltage should fall by three quarters of $|\Delta V_0|$.

\emph{Calculation.} Evaluating Eq.~\eqref{eq:fb-Stwo} at $t_H-a$ and at $t_H+a$, with $a$ smaller than either thickness, gives
\begin{equation}
\delta V=
\begin{cases}
+Qa/\varepsilon_H=+13.6~\mathrm{mV}, & \text{toward the gate},\\
-Qa/\varepsilon_L=-67.9~\mathrm{mV}, & \text{toward the semiconductor}.
\end{cases}
\label{eq:fb-c4}
\end{equation}
Equal and opposite displacements thus produce responses whose magnitudes differ by the factor $\lambda$.

\paragraph{(5) Spread sheet.} Replace the sheet by a uniform density $Q/(2w)$ in $t_H-w<x<t_H+w$, with $w=0.6$~nm. The total charge and its centroid are unchanged.

\emph{Reasoning.} Half of the charge moves toward the gate and half toward the semiconductor, each by a mean distance $w/2$. By change (4) the second half outweighs the first, so the flat-band voltage should fall. The net effect should equal that of an extra HfO$_2$ thickness $\frac12(\lambda-1)\,w/2$, which is $w$ for $\lambda=5$.

\emph{Calculation.} With $u=x-t_H$, the two branches of Eq.~\eqref{eq:fb-Stwo} combine into
\begin{equation}
S(t_H+u)=\frac{t_H}{\varepsilon_H}
+\frac{u}{2}\left(\frac{1}{\varepsilon_L}+\frac{1}{\varepsilon_H}\right)
+\frac{|u|}{2}\left(\frac{1}{\varepsilon_L}-\frac{1}{\varepsilon_H}\right).
\label{eq:fb-kink}
\end{equation}
For any profile that is symmetric about the interface and contained in the dielectric, the term odd in $u$ integrates to zero. Writing $\langle|u|\rangle$ for the average of $|u|$ with the weight $\rho/Q$, one finds
\begin{equation}
\delta V=-\frac{Q\,\langle|u|\rangle}{2}\left(\frac{1}{\varepsilon_L}-\frac{1}{\varepsilon_H}\right).
\label{eq:fb-c5}
\end{equation}
The uniform profile has $\langle|u|\rangle=w/2$, which gives $\delta V=-27.1$~mV. The response vanishes for $\varepsilon_L=\varepsilon_H$, in agreement with Eq.~\eqref{eq:fb-uniform}. When the permittivities differ, the total charge and its centroid are not enough to fix the shift.

\paragraph{(6) Exchanged layers.} Put the SiO$_2$ next to the gate and the HfO$_2$ next to the semiconductor, with the sheet again between them.

\emph{Reasoning.} The series capacitance is unchanged, and the sheet is now closer to the gate. The intervening layer, however, counts as $\lambda t_L=4.0$~nm of HfO$_2$, which is twice $t_H$. The shift should double, and the flat-band voltage should fall.

\emph{Calculation.} Equation~\eqref{eq:fb-S} now gives the sheet the weight $t_L/\varepsilon_L$, so
\begin{equation}
\Delta V_{FB}=-\frac{Q\,t_L}{\varepsilon_L}=-181.0~\mathrm{mV},\qquad
r=\frac{\lambda t_L}{t_H}=2 .
\label{eq:fb-c6}
\end{equation}
For general thicknesses the exchange lowers the flat-band voltage if $\lambda t_L>t_H$ and raises it if $\lambda t_L<t_H$. The shifts of the two orders add up to $-Q/C$, because their weights add up to $S(d)$.

\paragraph{(7) Compensating sheet.} Keep the positive sheet at the interface of the reference stack and add a sheet $-Q$ at the distance $a=0.3$~nm on one side of it.

\emph{Reasoning.} Negative charge with a positive weight raises the flat-band voltage, on whichever side it lies. The pair is neutral, so at flat band the gate is uncharged and the field is confined between the sheets, pointing from the positive to the negative one. With the negative sheet in the HfO$_2$ the field points toward the gate, and a negative shift of relative size $a/t_H$ should remain. With the negative sheet in the SiO$_2$ the field points toward the semiconductor, and the shift should turn positive, with the relative size $\lambda a/t_H=3/4$.

\emph{Calculation.} Equation~\eqref{eq:fb-main} is linear in $\rho$, so $\Delta V_{FB}=-Q\,[S(t_H)-S(t_H\mp a)]$, or
\begin{equation}
\Delta V_{FB}=
\begin{cases}
-Qa/\varepsilon_H=-13.6~\mathrm{mV}, & -Q \text{ at } t_H-a,\\
+Qa/\varepsilon_L=+67.9~\mathrm{mV}, & -Q \text{ at } t_H+a.
\end{cases}
\label{eq:fb-c7}
\end{equation}
Both cases have the form $-p/\varepsilon$, where $p=\int_0^d x\rho\,dx$ is the dipole moment per unit area and $\varepsilon$ is the permittivity between the sheets. The distance from the gate cancels, so translating the pair within one layer leaves its shift unchanged.

\subsection{Comparison of the responses}

Table~\ref{tab:fb} collects the ratios, shifts and responses.

\begin{table}[htbp]
\centering
\caption{Flat-band shift of the model stack after each change, with $r$ and $\delta V$ defined by Eq.~\eqref{eq:fb-resp}.}
\label{tab:fb}
\begin{tabular}{llrrr}
\hline
 & Change & $r$ & $\Delta V_{FB}$ (mV) & $\delta V$ (mV)\\
\hline
 & Reference & $1$ & $-90.5$ & $0$\\
1 & Thicker HfO$_2$ & $1.50$ & $-135.7$ & $-45.2$\\
2 & Thicker SiO$_2$ & $1$ & $-90.5$ & $0$\\
3 & Higher $\kappa_H$ & $0.80$ & $-72.4$ & $+18.1$\\
4 & Sheet toward gate & $0.85$ & $-76.9$ & $+13.6$\\
4 & Sheet toward semiconductor & $1.75$ & $-158.3$ & $-67.9$\\
5 & Spread sheet & $1.30$ & $-117.6$ & $-27.1$\\
6 & Exchanged layers & $2.00$ & $-181.0$ & $-90.5$\\
7 & $-Q$ added in HfO$_2$ & $0.15$ & $-13.6$ & $+76.9$\\
7 & $-Q$ added in SiO$_2$ & $-0.75$ & $+67.9$ & $+158.3$\\
\hline
\end{tabular}
\end{table}

Because $\varepsilon>0$, the weight rises monotonically from $0$ at the gate to $1/C$ at the semiconductor. Any distribution with $\rho\ge0$ and total charge $Q$ therefore obeys
\begin{equation}
-\frac{Q}{C}\le\Delta V_{FB}\le0 .
\label{eq:fb-bound}
\end{equation}
Changes (4), (5) and (6) keep the reference capacitance and involve no negative charge, so their shifts lie between $-271$~mV and zero. A positive shift, as in the last row of the table, requires negative charge somewhere in the dielectric.

Within this interval, one value of the shift does not separate the amount of charge from its position. In the reference dielectric, a distribution with the ratio $r$ gives the same flat-band voltage as an interface sheet of density $rN$. The sheet displaced into the SiO$_2$ is thus equivalent to an interface density of $8.75 \times 10^{12}$~cm$^{-2}$, and the spread sheet to one of $6.50 \times 10^{12}$~cm$^{-2}$, although each contains $5.0 \times 10^{12}$ elementary charges per cm$^2$.